# The kT/2 offset in the Arrhenius slope of thermionic grain-boundary mobility

Consider a film of grains of length \(L\), with carriers of charge magnitude \(q\) and mass \(m\) that cross each grain boundary over an energy barrier \(E_B\). Suppose that the carriers are dilute and classical, and that the current is proportional to the applied field. The mobility \(\mu\) can then depend on \(q,L,m,kT\) and \(E_B\). The density drops out because the current is proportional to it, and Planck's constant does not enter.

A mobility is a velocity divided by a field, so \(\mu/q\) has the dimension time/mass. Let \(\mu/q\propto m^aL^b(kT)^c\). Since \(kT\) has the dimension mass × length² / time², matching powers requires

- mass: \(a+c=-1\);
- length: \(b+2c=0\);
- time: \(-2c=1\).

Hence \(c=-\tfrac12\), \(b=1\), \(a=-\tfrac12\), and

\[
\mu=\frac{qL}{\sqrt{mkT}}\,g(x),\qquad x=\frac{E_B}{kT},
\]

with \(g\) a dimensionless function. An inverse square root of temperature stands in front of whatever function of \(E_B/kT\) the barrier produces. Dimensions do not determine \(g\). The flux calculation below gives \(g=e^{-x}/\sqrt{2\pi}\), so that

\[
\mu=\frac{qL}{\sqrt{2\pi mkT}}\,e^{-E_B/kT}. \tag{1}
\]

The claim to be examined is that the slope of \(\ln\mu\) against \(1/kT\), with its sign reversed, equals \(E_B\).

## A counter-example

Take \(E_B=0.200\) eV, \(L=500\) nm and \(m=0.067\) electron masses, all independent of temperature. These are rough values in the regime of an n-type polycrystalline GaAs film. The carrier density, needed later, is \(5\times10^{16}\ \mathrm{cm^{-3}}\).

At 300 K, \(kT=25.852\) meV and the prefactor in (1) is 20100 cm²/Vs. The barrier divided by \(kT\) is \(200/25.852=7.736\), so

\[
\mu=20100\times e^{-7.736}=8.78\ \mathrm{cm^2/Vs}.
\]

The same formula gives 2.046 cm²/Vs at 250 K and 24.539 cm²/Vs at 350 K. For these two temperatures \(1/kT\) is 46.42 and 33.16 eV⁻¹. The slope between them is

\[
\frac{\ln(24.539/2.046)}{46.42-33.16}\ \mathrm{eV}
=\frac{2.484}{13.26}\ \mathrm{eV}=0.187\ \mathrm{eV}.
\]

The barrier put into the model was 0.200 eV. No noise, barrier spread or change of mechanism has entered, yet the slope is about 13 meV too low.

Using more temperatures does not remove the difference. A least-squares line through eleven points, equally spaced in \(1/T\) between 250 and 350 K, has the slope 0.1874 eV. The mobilities depart from this line by at most 0.45 % of the line's value. A good straight line is therefore compatible with a slope that is not the barrier.

The curvature can be estimated directly. With \(\beta=1/kT\), the prefactor contributes \(\tfrac12\ln\beta\) to \(\ln\mu\), whose second derivative is \(-1/(2\beta^2)\). Over an interval \(\Delta\beta\), the greatest distance between a gently curved function and its chord is about \((\Delta\beta)^2/8\) times the size of the second derivative. With \(\Delta\beta=13.26\) and a central \(\beta=39.8\) eV⁻¹, this is

\[
\frac{1}{16}\left(\frac{13.26}{39.8}\right)^2\approx0.007 .
\]

A fitted line shares this 0.7 % between positive and negative departures. The curve is nearly straight, but its slope has been shifted.

## The correct statement

Define the apparent energy as the local Arrhenius slope,

\[
E_{\rm app}=-\frac{d\ln\mu}{d(1/kT)} .
\]

For thermionic emission in the model of (1), with \(E_B,L,m\) and the carrier density \(n\) independent of temperature,

\[
E_{\rm app}=E_B-\frac{kT}{2}. \tag{2}
\]

Here \(E_B\) is measured from the band edge in the neutral grain. The result assumes nondegenerate carriers, a parabolic isotropic band, classical passage over the barrier, a voltage per boundary small compared with \(kT/q\), and boundaries that supply essentially all the resistance.

## Proof

**Flux over the barrier.** Let \(v\) be the velocity component normal to the boundary. A carrier crosses if \(mv^2/2>E_B\) and it moves towards the barrier. The Maxwell distribution gives the one-way flux

\[
\Phi=n\sqrt{\frac{m}{2\pi kT}}
\int_{\sqrt{2E_B/m}}^\infty v\,e^{-mv^2/2kT}\,dv .
\]

Put \(u=mv^2/2\), so \(v\,dv=du/m\). The integral becomes

\[
\frac1m\int_{E_B}^{\infty}e^{-u/kT}\,du=\frac{kT}{m}e^{-E_B/kT},
\]

and therefore

\[
\Phi=n\sqrt{\frac{kT}{2\pi m}}\,e^{-E_B/kT}.
\]

The flux prefactor rises as \(T^{1/2}\), because hotter carriers arrive faster.

**Response to a small voltage.** Let \(V>0\) be the magnitude of the voltage across one boundary. It lowers the barrier for carriers moving with the drive by \(\alpha qV\), and raises it for the opposite direction by \((1-\alpha)qV\), where \(0\le\alpha\le1\). The current density has the magnitude

\[
J=q\Phi\left[e^{\alpha qV/kT}-e^{-(1-\alpha)qV/kT}\right].
\]

To first order the bracket is

\[
\frac{\alpha qV}{kT}+\frac{(1-\alpha)qV}{kT}=\frac{qV}{kT},
\]

so the division of the voltage between the two sides drops out. This step supplies a factor \(1/T\).

**Mobility.** One voltage drop \(V\) occurs per grain length, so the mean field is \(V/L\), and \(J=qn\mu V/L\) defines the mobility. Hence

\[
\mu=\frac{LJ}{qnV}
=\frac{L}{n}\,\Phi\,\frac{q}{kT}
=\frac{qL}{kT}\sqrt{\frac{kT}{2\pi m}}\,e^{-E_B/kT},
\]

which is (1). The inverse square root is the product of \(T^{1/2}\) from the arrival rate and \(T^{-1}\) from the linear response.

**Slope.** In terms of \(\beta=1/kT\),

\[
\ln\mu=\text{constant}+\tfrac12\ln\beta-\beta E_B .
\]

For constant \(E_B\), differentiation and a change of sign give

\[
E_{\rm app}=-\frac{1}{2\beta}+E_B=E_B-\frac{kT}{2},
\]

which proves (2). At 300 K the offset is 12.9 meV, and \(E_{\rm app}=0.1871\) eV. The mass and grain length affect the mobility but, being constant, not its slope.

## Finite intervals and the intercept

Between \(T_1<T_2\), the slope follows from (1) without approximation. Subtracting the two logarithms gives

\[
\ln\frac{\mu_2}{\mu_1}
=-\frac12\ln\frac{T_2}{T_1}+E_B(\beta_1-\beta_2),
\]

and division by \(\beta_1-\beta_2\) gives

\[
E_{12}=E_B-\frac{1}{2}\,\frac{\ln(T_2/T_1)}{\beta_1-\beta_2}. \tag{3}
\]

For 250 and 350 K the subtracted term is \(0.5\times0.3365/13.26=0.0127\) eV, which accounts for the counter-example. Since \(\ln(T_2/T_1)=\int_{\beta_2}^{\beta_1}d\beta/\beta\), this term is the average of \(kT/2\) over the interval, taken uniformly in \(1/T\).

The intercept is affected as well. Write \(P(T)=qL/\sqrt{2\pi mkT}\). The tangent to the Arrhenius plot at temperature \(T\), extended to \(1/T=0\), has the intercept

\[
\ln\mu+\frac{E_{\rm app}}{kT}
=\ln P-\frac{E_B}{kT}+\frac{E_B}{kT}-\frac12
=\ln P(T)-\frac12 .
\]

The apparent prefactor is thus \(e^{-1/2}=0.607\) times \(P(T)\). If it is read as \(P(300\ \mathrm K)\), the 500 nm grains appear to be 303 nm long. This relative error of 39 % is much larger than the 6.5 % error in the energy.

Within the model the remedy is to plot \(\ln(\mu T^{1/2})\) against \(1/kT\). The added \(\tfrac12\ln T\) cancels the prefactor's temperature dependence, and the slope gives \(E_B\) if the barrier is constant.

## A barrier that changes with temperature

If \(E_B\) depends on \(T\), the derivative of \(-\beta E_B\) acquires another term:

\[
E_{\rm app}=E_B+\beta\frac{dE_B}{d\beta}-\frac{kT}{2}.
\]

Because \(\beta\propto1/T\), \(\beta\,d/d\beta=-T\,d/dT\), and

\[
E_{\rm app}=E_B-T\frac{dE_B}{dT}-\frac{kT}{2}. \tag{4}
\]

For \(E_B=E_0-aT\), this becomes \(E_0-kT/2\). The linear fall enters the mobility as the constant factor \(e^{a/k}\), which no slope can reveal. Take \(a=0.10\) meV/K and \(E_0=0.230\) eV. The barrier at 300 K is again 0.200 eV, but the apparent energy is \(0.230-0.0129=0.217\) eV. Here the slope lies above the barrier actually present at 300 K, and the corrected plot returns \(E_0\).

## Degenerate grains

The sign of the offset also depends on what is called the barrier when the grains are degenerate. Let \(E_F\) be the Fermi level measured from the band edge in the grain, \(\eta=E_F/kT\), and \(f\) the Fermi function. Counting two spin states per phase-space cell, and using \(v_xdp_x=dE_x\) and \(d^2p_t=2\pi m\,dE_t\) for the normal and transverse motion, the one-way flux is

\[
\Phi=\frac{m}{2\pi^2\hbar^3}
\int_{E_B}^{\infty}dE_x\int_0^\infty dE_t\,f(E_x+E_t).
\]

A small voltage shifts the Fermi level on one side by \(qV\) relative to the other. Since \(\partial f/\partial E_F=-\partial f/\partial E_t\), the transverse integral of the change is \(qVf(E_x)\). The conductance per area is therefore

\[
G=\frac{q^2m}{2\pi^2\hbar^3}\int_{E_B}^{\infty}f(E_x)\,dE_x .
\]

If the barrier top lies many \(kT\) above \(E_F\), the integral is \(kT\,e^{\eta-E_B/kT}\). At fixed \(n\), \(\mu=GL/(qn)\propto T\,e^{\eta-E_B/kT}\). Since \(-d/d\beta=kT\,d/d\ln T\),

\[
E_{\rm app}=E_B+kT+kT\frac{d\eta}{d\ln T}.
\]

The density is \(n=N_cF_{1/2}(\eta)\), where \(N_c\propto T^{3/2}\) and \(F_j\) are the normalised Fermi integrals, with \(F_{1/2}'=F_{-1/2}\). Constant \(n\) requires

\[
0=\frac32+\frac{F_{-1/2}}{F_{1/2}}\frac{d\eta}{d\ln T},
\]

so that

\[
E_{\rm app}=E_B+kT\left[1-\frac32\frac{F_{1/2}(\eta)}{F_{-1/2}(\eta)}\right]. \tag{5}
\]

In the dilute limit both integrals tend to \(e^\eta\), and (2) returns. In the strongly degenerate limit \(F_{1/2}/F_{-1/2}\to2\eta/3\), which gives

\[
E_{\rm app}\to(E_B-E_F)+kT .
\]

The slope now lies above the barrier measured from the Fermi level, by \(kT\). As a model case, take \(n=10^{19}\ \mathrm{cm^{-3}}\), \(T=30\) K and \(E_B=0.450\) eV with the same mass. Then \(E_F=0.2526\) eV and \(kT=2.6\) meV, so the limit gives \(0.1974+0.0026=0.2000\) eV. Numerical differentiation of the full Fermi integral at fixed density also gives 0.2000 eV. This case only illustrates (5), which counts carriers passing over the top. The mobility it implies is about \(6\times10^{-32}\ \mathrm{cm^2/Vs}\). A depleted layer at this density is only about 8 nm wide, so in a film with these parameters tunnelling would exceed emission over the top by some thirty orders of magnitude, and the slope would be close to zero.

## How far the result carries to a film

The offset (2) belongs to an ideal model, and a real film adds shifts of its own. For the GaAs-like example they can be estimated at 300 K from a depleted layer on each side of the boundary. With permittivity \(\epsilon=12.9\,\epsilon_0\), treating the layer as fully depleted with a sharp edge, and integrating Poisson's equation from that edge, gives \(E_B=q^2nw^2/2\epsilon\), hence a width \(w=75.5\) nm. With \(x\) now the position measured from the boundary, the potential energy for \(|x|\le w\) is \(E_B(1-|x|/w)^2\), with a sharp top at the boundary. The peak field there is \(2E_B/(qw)=0.053\) MV/cm.

**Tunnelling** is a large effect for these parameters. Carriers of normal energy \(E\) below the top were given the WKB transmission \(\mathcal T=\exp[-(2/\hbar)\int\sqrt{2m(U-E)}\,dx]\), where \(U\) is the potential energy, and those above it were given unit transmission. The current is then multiplied by

\[
1+\frac{1}{kT}\int_0^{E_B}\mathcal T(E)\,e^{(E_B-E)/kT}\,dE .
\]

Numerical integration gives 65 % extra current and a shift of \(E_{\rm app}\) by −14 meV, slightly more than \(kT/2\). WKB is unreliable close to a sharp top, and reflection above it has been left out, so this is an estimate of size. It shows that classical emission is a poor approximation for these parameters if the barrier is wanted to 10 meV.

**Resistance in series** comes from drift and diffusion through the depleted layers and the grain interior. With an assumed grain mobility of 3000 cm²/Vs at 300 K, varying as \(1/T\), it adds 14 % to the thermionic resistance and shifts \(E_{\rm app}\) by −5.5 meV. The added resistance is inversely proportional to the grain mobility, so defective grains would make it larger. Both figures are rough. About 99 % of the added resistance comes from the depleted layers, mostly within a few times \(kT\) divided by the peak force, 4.9 nm, of the top, whereas the assumed mobility implies a mean free path near 48 nm, so drift and diffusion do not strictly apply there. The shift also depends on the assumed temperature law: it is −2.3 meV for a constant grain mobility and −8.8 meV for one varying as \(1/T^2\).

**Other shifts** have either sign:

- Degeneracy, from (5), gives −1.6 meV.
- At a fixed number \(N=2nw\) of boundary charges per area, a layer with a sharp edge has the barrier \(q^2N^2/(8\epsilon n)\). If \(\epsilon\) rises by an assumed fraction \(10^{-4}\) of its 300 K value per kelvin, (4) gives \(+E_B\times10^{-4}\times300=+6.0\) meV.
- The edge is not sharp, because carriers extend into the layer with density \(ne^{-U/kT}\). Poisson's equation is then \(U''=(q^2n/\epsilon)(1-e^{-U/kT})\). Multiplying by \(U'\) and integrating from the neutral grain to the boundary, where \(|U'|=q^2N/(2\epsilon)\), gives \(E_B=q^2N^2/(8\epsilon n)+kT\) for \(E_B\gg kT\). At fixed \(N\) the added \(kT\) shifts the slope, by (4), by \(-kT=-25.9\) meV. This is twice the offset in (2), and it belongs to a fixed boundary charge. If boundary states instead pin the Fermi level at a fixed energy below the band edge at the boundary, \(E_B+kT\ln(N_c/n)\) is constant for nondegenerate grains. Since \(N_c\propto T^{3/2}\), (4) then gives a shift of \(kT[\ln(N_c/n)+\tfrac32]\), which is +95 meV with \(N_c=4.35\times10^{17}\ \mathrm{cm^{-3}}\) at 300 K.
- A Gaussian barrier spread \(s\) multiplies the mean of \(e^{-\beta E}\) by \(e^{\beta^2s^2/2}\). For parallel paths this shifts the slope by \(-s^2/kT\). For paths in series the mean resistance matters, and the sign reverses. With \(s=10\) meV the shifts are ∓3.9 meV.

The applied field is a lesser concern: at 100 V/cm each boundary takes 5 mV, and the current exceeds the linear value by 0.16 % if the voltage is shared equally. For \(\alpha=0\) or \(1\) the departure is −9 % or +10 %, and the slope shifts by +2.4 or −2.6 meV.

The material parameters are rough, and barriers in real polycrystalline films depend strongly on preparation. Real boundaries also break the assumption of a single, fixed barrier crossed classically. With the estimated tunnelling alone, the example's slope would be about 0.173 eV, and adding \(kT/2\) would restore it to 0.186 eV, still 14 meV below the barrier. If the boundary charge rather than the barrier is constant, the slope is lowered further, by about \(kT\); if the Fermi level is pinned at the boundary, the slope is raised instead. The correction removes a known error of the analysis, but it does not by itself make the slope a measurement of the barrier to a few millielectronvolts.
